# The f-sum rule in the uncoupled Hartree-Fock response: test program

```python
# f-sum rule of the uncoupled Hartree-Fock response, closed shell, atomic units inside.
# F = h + 2J - K, gamma(r,r') = sum_i phi_i(r) phi_i(r'), i occupied, a virtual, f(r) local.
# Claim: S_f = 4 sum_ia (e_a-e_i)|<i|f|a>|^2
#            = int n |grad f|^2 + 2 int int gamma^2 (f-f')^2/|r-r'|.
# f=z, spherical atom: S = N + (2/3) int int gamma^2 |r-r'|;  He: S = 2 + (2/3)<r12>.
# He: F_lam = h + J + lam (J-K) gives 2 + lam (2/3)<r12>; direct RPA keeps S; TDHF gives 2.
# State sums come from diagonalization, the formula side from radial double quadrature.
import numpy as np
from scipy.linalg import eigh, eig
from scipy.constants import physical_constants as pc
from pyscf import gto
from pyscf.scf.hf import dot_eri_dm
EV = pc['Hartree energy in eV'][0]
A0 = pc['Bohr radius'][0]*1e10

# angular averages over the angle between r and r'
x, w = np.polynomial.legendre.leggauss(60)
dist = np.sqrt(1.3**2 + 0.7**2 - 2*1.3*0.7*x)
assert abs(0.5*w@dist - (1.3 + 0.7**2/(3*1.3))) < 1e-12
assert abs(0.5*w@(1/dist) - 1/1.3) < 1e-12

t = np.linspace(np.log(1e-5), np.log(60.0), 1500)
r = np.exp(t)
wr = 4*np.pi*r**3*(t[1]-t[0])
rbig, rsmall = np.maximum.outer(r, r), np.minimum.outer(r, r)

def atom(symbol, first, n):
    ex = first*2.0**np.arange(n)
    basis = [[l, [e, 1.0]] for l in (0, 1) for e in ex]
    mol = gto.M(atom=symbol+' 0 0 0', basis={symbol: basis}, verbose=0)
    assert all(mol.bas_angular(i) == 0 for i in range(n))
    S, T = mol.intor('int1e_ovlp'), mol.intor('int1e_kin')
    h = T + mol.intor('int1e_nuc')
    nocc = mol.nelectron//2
    g = mol.intor('int2e', shls_slice=(0, n)*4).reshape(n, n, n, n)
    hs, Ss = h[:n, :n], S[:n, :n]
    fock = lambda d: hs + 2*np.einsum('ijkl,kl->ij', g, d) - np.einsum('ijkl,jl->ik', g, d)
    c = eigh(hs, Ss)[1][:, :nocc]
    d, E = c@c.T, 0.0
    for it in range(150):
        es, cs = eigh(fock(d), Ss)
        dn = cs[:, :nocc]@cs[:, :nocc].T
        Eold, E = E, np.sum(dn*(hs + fock(dn)))
        d = 0.3*d + 0.7*dn
    assert abs(E-Eold) < 1e-9
    kin = 2*np.sum(dn*T[:n, :n])
    assert abs(kin/E + 1) < 1e-4                     # virial theorem, basis quality
    D = np.zeros_like(S); D[:n, :n] = dn
    eri = mol.intor('int2e', aosym='s8')
    J, K = dot_eri_dm(eri, D, hermi=1)
    pts = np.zeros((len(r), 3)); pts[:, 2] = r
    orb = mol.eval_gto('GTOval', pts)[:, :n]@cs[:, :nocc]
    pair = (orb@orb.T)**2*np.outer(wr, wr)           # gamma^2 times weights
    assert abs(pair.sum() - nocc) < 1e-6             # idempotency on the grid
    return dict(mol=mol, n=n, S=S, h=h, J=J, K=K, E=E, es=es, cs=cs, nocc=nocc, eri=eri,
                orb=orb, pair=pair, pz=n+2+3*np.arange(n), z=mol.intor('int1e_r')[2], D=D)

def length_integral(a):
    return np.sum(a['pair']*(rbig + rsmall**2/(3*rbig)))

# ---------------- helium ----------------
he = atom('He', 0.03, 20)
n, pz, h, J, K, S = he['n'], he['pz'], he['h'], he['J'], he['K'], he['S']
P = np.ix_(pz, pz)
phi, eps = he['cs'][:, 0], he['es'][0]
zvec = he['z'][pz, :n]@phi
pvec = he['mol'].intor('int1e_ipovlp')[2][pz, :n]@phi     # <mu| -d/dz |phi>
r12 = length_integral(he)
excess = 2*r12/3
print('He RHF, 20s20p, exponents 0.03*2^k bohr^-2')
print(f'He total energy = {he["E"]*EV:.4f} eV')
print(f'He 1s eigenvalue = {eps*EV:.4f} eV')
print(f'He <r12> = {r12*A0:.5f} angstrom = {r12:.5f} bohr')
print(f'He excess (2/3)<r12>/bohr = {excess:.5f}')
res = {}
for lam in (0.0, 0.5, 1.0):
    F = h + J + lam*(J-K)
    assert abs(eigh(F[:n, :n], S[:n, :n])[0][0] - eps) < 1e-7
    e, c = eigh(F[P], S[P])
    d, p, gap = c.T@zvec, c.T@pvec, e-eps
    SL, SM, SV, al = 4*gap@d**2, 4*d@p, 4*np.sum(p**2/gap), 4*np.sum(d**2/gap)
    assert abs(SL - (2 + lam*excess)) < 1e-4
    assert abs(SM - 2) < 1e-6 and SL*SV > SM**2 - 1e-9
    res[lam] = (SL, SV, al)
    print(f'He lambda={lam}: S length = {SL:.5f}, formula = {2+lam*excess:.5f}')
    print(f'He lambda={lam}: S mixed = {SM:.5f}, S velocity = {SV:.5f}')
    print(f'He lambda={lam}: alpha0(0) = {al*A0**3:.5f} angstrom^3')
assert abs(res[0.0][1]-2) < 1e-4 and res[1.0][1] < res[0.5][1] < res[0.0][1] - 0.02
assert res[1.0][2] < res[0.5][2] < res[0.0][2]
assert eigh((J-K)[P], S[P])[0].min() > 0
S_hf = res[1.0][0]
print(f'He S(HF)/N = {S_hf/2:.4f}; S length * S velocity = {S_hf*res[1.0][1]:.4f}')
Jv, Kv, Dl = c.T@J[P]@c, c.T@K[P]@c, np.diag(gap)    # canonical HF pz virtuals
assert abs(4*d@(Jv-Kv)@d - excess) < 1e-5
print(f'He 4<z phi|J-K|z phi> = {4*d@(Jv-Kv)@d:.5f}')

def rpa(A, B):
    m = len(A)
    om, v = eig(np.block([[A, B], [-B, -A]]))
    assert np.abs(om.imag).max() < 1e-8
    keep = om.real > 0
    om, v = om.real[keep], v.real[:, keep]
    X, Y = v[:m], v[m:]
    f = 4*om*(d@(X+Y))**2/(np.sum(X**2, 0) - np.sum(Y**2, 0))
    return f.sum(), np.sum(f/om**2)
Sd, ad = rpa(Dl + 2*Kv, 2*Kv)
St, at = rpa(Dl + 2*Kv - Jv, Kv)
assert abs(Sd - (2+excess)) < 1e-4 and abs(St - 2) < 1e-4
print(f'He direct RPA on HF: S = {Sd:.5f}, alpha(0) = {ad*A0**3:.5f} angstrom^3')
print(f'He TDHF: S = {St:.5f}, alpha(0) = {at*A0**3:.5f} angstrom^3')

field = 5e-3
hf_ = h + field*he['z']
D = he['D']
for it in range(35):
    Jf = dot_eri_dm(he['eri'], D, hermi=1, with_k=False)[0]
    Ef = np.sum(D*(2*hf_ + Jf))
    u = eigh(hf_ + Jf, S)[1][:, 0]
    D = np.outer(u, u)
aff = -2*(Ef - he['E'])/field**2
assert abs(aff/at - 1) < 5e-4          # hyperpolarizability term is of order field^2
print(f'He finite field {field*EV/A0:.4f} V/angstrom: alpha = {aff*A0**3:.5f} angstrom^3')

M = (h + 2*J - K)[P] - eps*S[P]
for w_ev in (100.0, 1000.0, 10000.0):
    om = w_ev/EV
    val = om**2*4*(zvec@np.linalg.solve(M + 1j*om*S[P], zvec)).real
    print(f'He HF omega^2 alpha0(i omega) at {w_ev:.0f} eV = {val:.5f}')
assert abs(val - (2+excess)) < 1e-3    # remainder falls as omega^-2

# ---------------- beryllium ----------------
be = atom('Be', 0.008, 22)
n, pz, cs, es = be['n'], be['pz'], be['cs'], be['es']
P = np.ix_(pz, pz)
e, c = eigh((be['h'] + 2*be['J'] - be['K'])[P], be['S'][P])
dm = c.T@be['z'][pz, :n]@cs[:, :2]
S_be = 4*np.sum((e[:, None] - es[None, :2])*dm**2)
L = length_integral(be)
assert abs(S_be - (4 + 2*L/3)) < 5e-4
print('Be RHF, 22s22p, exponents 0.008*2^k bohr^-2')
print(f'Be total energy = {be["E"]*EV:.3f} eV')
print(f'Be int int gamma^2 |r-r\'| = {L*A0:.5f} angstrom = {L:.5f} bohr')
print(f'Be S length = {S_be:.4f}, formula = {4+2*L/3:.4f}')
q = cs.T@be['mol'].intor('int1e_r2')[:n, :n]@cs
S_q = 4*np.sum((es[2:, None] - es[None, :2])*q[2:, :2]**2)
local = 2*4*np.sum(wr*r**2*np.sum(be['orb']**2, 1))
exch = 2*np.sum(be['pair']*np.subtract.outer(r**2, r**2)**2/rbig)
occ = 4*(es[1]-es[0])*q[0, 1]**2
assert abs(S_q/(local+exch) - 1) < 1e-3 and occ > 10*abs(S_q-local-exch)
U = EV*A0**4
print(f'Be f=r^2: state sum = {S_q*U:.3f} eV angstrom^4')
print(f'Be f=r^2: local term = {local*U:.3f} eV angstrom^4')
print(f'Be f=r^2: exchange term = {exch*U:.3f} eV angstrom^4')
print(f'Be f=r^2: cancelling 1s-2s term = {occ*U:.3f} eV angstrom^4')
print('every check passed')
```

Printed output:

```
He RHF, 20s20p, exponents 0.03*2^k bohr^-2
He total energy = -77.8703 eV
He 1s eigenvalue = -24.9788 eV
He <r12> = 0.72081 angstrom = 1.36212 bohr
He excess (2/3)<r12>/bohr = 0.90808
He lambda=0.0: S length = 2.00000, formula = 2.00000
He lambda=0.0: S mixed = 2.00000, S velocity = 2.00000
He lambda=0.0: alpha0(0) = 0.22036 angstrom^3
He lambda=0.5: S length = 2.45404, formula = 2.45404
He lambda=0.5: S mixed = 2.00000, S velocity = 1.63256
He lambda=0.5: alpha0(0) = 0.17691 angstrom^3
He lambda=1.0: S length = 2.90808, formula = 2.90808
He lambda=1.0: S mixed = 2.00000, S velocity = 1.38220
He lambda=1.0: alpha0(0) = 0.14778 angstrom^3
He S(HF)/N = 1.4540; S length * S velocity = 4.0196
He 4<z phi|J-K|z phi> = 0.90808
He direct RPA on HF: S = 2.90808, alpha(0) = 0.12704 angstrom^3
He TDHF: S = 2.00000, alpha(0) = 0.19593 angstrom^3
He finite field 0.2571 V/angstrom: alpha = 0.19594 angstrom^3
He HF omega^2 alpha0(i omega) at 100 eV = 2.13453
He HF omega^2 alpha0(i omega) at 1000 eV = 2.88731
He HF omega^2 alpha0(i omega) at 10000 eV = 2.90781
Be RHF, 22s22p, exponents 0.008*2^k bohr^-2
Be total energy = -396.552 eV
Be int int gamma^2 |r-r'| = 2.30354 angstrom = 4.35306 bohr
Be S length = 6.9020, formula = 6.9020
Be f=r^2: state sum = 256.243 eV angstrom^4
Be f=r^2: local term = 147.820 eV angstrom^4
Be f=r^2: exchange term = 108.423 eV angstrom^4
Be f=r^2: cancelling 1s-2s term = 1.017 eV angstrom^4
every check passed
```
